# Avrami coverage fails for rotated triangles, though not for parallel ones: a numerical check

```python
"""Coverage of a plane by growing equilateral triangles that block one another.

Result under test: free (overlapping) triangles cover 1 - exp(-x), where
x = 3*sqrt(3)*N*r^2, N = nucleus density, r = inradius = edge speed * time.
Parallel blocking triangles cover the same area. Rotated ones cover less; the
loss starts as <F> x^2 / 54, with F(alpha) = 3 (2 cos a - 1)^2 / (2 cos a + 1),
alpha = angle between a corner of one triangle and the nearest edge normal of
the other. Growth rule: a domain holds the part of its free triangle that it
can reach through surface not held by other domains.
Lengths in the simulations are in lattice spacings, and edge speed is 1 there.
"""
import heapq
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(20)
ROOT3 = np.sqrt(3.0)
SITE_AREA = ROOT3 / 2            # triangular lattice, unit spacing
TRIANGLE = 3 * ROOT3             # area of a triangle of inradius 1


def neighbour_table(size):
    """Six neighbours of each site of a periodic triangular lattice."""
    a, b = np.divmod(np.arange(size * size), size)
    steps = [(1, 0), (0, 1), (-1, 0), (0, -1), (1, -1), (-1, 1)]
    cols = [((a + i) % size) * size + (b + j) % size for i, j in steps]
    return np.array(cols).T.tolist()


def gauge(dx, dy, angle):
    """Inradius at which a triangle with an edge normal at angle reaches (dx, dy)."""
    out = np.cos(angle) * dx + np.sin(angle) * dy
    for k in (1, 2):
        turned = angle + 2 * np.pi * k / 3
        out = np.maximum(out, np.cos(turned) * dx + np.sin(turned) * dy)
    return out


def grow(pos, angle, birth, size, table, r_max):
    """Return free first-arrival times and real arrival times with blocking."""
    grid = np.arange(size)
    da = (grid[None, :] - pos[:, :1] + size / 2) % size - size / 2
    db = (grid[None, :] - pos[:, 1:] + size / 2) % size - size / 2
    dx = da[:, :, None] + 0.5 * db[:, None, :]
    dy = SITE_AREA * db[:, None, :]
    tau = gauge(dx, dy, angle[:, None, None]) + birth[:, None, None]
    sites = size * size
    tau = np.ascontiguousarray(tau.reshape(len(pos), sites))
    flat = memoryview(tau.ravel())
    best = [np.inf] * sites
    heap = []
    seeds = np.rint(pos).astype(int) % size
    for i, (a, b) in enumerate(seeds.tolist()):
        s = a * size + b
        key = flat[i * sites + s]
        if key < best[s]:
            best[s] = key
            heapq.heappush(heap, (key, s, i))
    pop, push = heapq.heappop, heapq.heappush
    while heap:
        t, s, i = pop(heap)
        if t > best[s]:
            continue                      # superseded by an earlier arrival
        if t > r_max:
            break
        base = i * sites
        for q in table[s]:
            if best[q] > t:
                key = flat[base + q]
                if key < t:
                    key = t
                if key < best[q]:
                    best[q] = key
                    push(heap, (key, q, i))
    return tau.min(axis=0), np.array(best)


# --- free triangles of random orientation: Poisson sampling at one point ---
x_test, configs = 1.5, 40000
counts = rng.poisson(16 * x_test / TRIANGLE, configs)
owner = np.repeat(np.arange(configs), counts)
px, py = rng.uniform(-2, 2, (2, len(owner)))
hit = gauge(-px, -py, rng.uniform(0, 2 * np.pi, len(owner))) < 1
free_mc = np.mean(np.bincount(owner[hit], minlength=configs) > 0)
free_law = 1 - np.exp(-x_test)
assert abs(free_mc - free_law) < 0.01     # over four sampling errors


# --- pair loss: growth of two domains, integrated over their separation ---
def pair_formula(alpha):
    c = 2 * np.cos(alpha)
    return 3 * (c - 1) ** 2 / (c + 1)


def pair_growth(alpha, table, size=96, r=12.0, n_theta=8, n_dist=20):
    d_theta, d_dist = 2 * np.pi / 3 / n_theta, 4.0 / n_dist
    total = 0.0
    for i in range(n_theta):
        for j in range(n_dist):
            dist = (j + 0.5) * d_dist
            turn = rng.uniform(0, 2 * np.pi)
            direction = turn + (i + 0.5) * d_theta
            first = size / 2 + rng.uniform(-0.5, 0.5, 2)
            b = r * dist * np.sin(direction) / SITE_AREA
            a = r * dist * np.cos(direction) - 0.5 * b
            pos = np.array([first, first + [a, b]])
            angles = np.array([turn, turn + alpha + np.pi])
            free, real = grow(pos, angles, np.zeros(2), size, table, r)
            lost = np.count_nonzero((free <= r) & (real > r))
            total += dist * lost * SITE_AREA / r**2
    return 3 * total * d_theta * d_dist   # threefold symmetry


small_table = neighbour_table(96)
pair_rows = []
for degrees in (0, 30, 60):
    alpha = np.radians(degrees)
    measured, formula = pair_growth(alpha, small_table), pair_formula(alpha)
    pair_rows.append((degrees, measured, formula))
    # lattice spacing is r/12 and the separation mesh is r/5
    assert abs(measured - formula) < 0.08, (degrees, measured, formula)

mean_F = 9 / np.pi * (ROOT3 - np.pi + 4 * np.log(2) / ROOT3)
mean_F_quad = quad(pair_formula, 0, np.pi / 3)[0] / (np.pi / 3)
assert abs(mean_F - mean_F_quad) < 1e-10
c_random, c_opposite = mean_F / 54, pair_formula(0.0) / 108

# --- many domains: loss = free coverage minus real coverage, same nuclei ---
SIZE, MEAN_NUCLEI = 192, 40
density = MEAN_NUCLEI / (SIZE**2 * SITE_AREA)
x_grid = np.linspace(0.05, 4.5, 90)
r_grid = np.sqrt(x_grid / (TRIANGLE * density))
r_unit = np.sqrt(1 / (TRIANGLE * density))
big_table = neighbour_table(SIZE)


def loss_curves(kind, runs, window=0.0):
    curves = []
    for _ in range(runs):
        n = rng.poisson(MEAN_NUCLEI)
        pos = rng.uniform(0, SIZE, (n, 2))
        angle = np.full(n, rng.uniform(0, 2 * np.pi))
        if kind == "random":
            angle = rng.uniform(0, 2 * np.pi, n)
        elif kind == "opposite":
            angle = angle + np.pi * rng.integers(0, 2, n)
        birth = rng.uniform(0, 1, n) * window
        free, real = grow(pos, angle, birth, SIZE, big_table, r_grid[-1])
        count_free = np.searchsorted(np.sort(free), r_grid, side="right")
        count_real = np.searchsorted(np.sort(real), r_grid, side="right")
        curves.append((count_free - count_real) / SIZE**2)
    curves = np.array(curves)
    return curves.mean(axis=0), curves.std(axis=0, ddof=1) / np.sqrt(runs)


loss_par, _ = loss_curves("parallel", 3)
loss_spread, _ = loss_curves("parallel", 3, window=r_unit)
loss_rand, err_rand = loss_curves("random", 24)
loss_opp, err_opp = loss_curves("opposite", 12)


def at(x):
    return int(np.argmin(abs(x_grid - x)))


# parallel triangles: only lattice-scale delays may remain
assert loss_par.max() < 0.2 * loss_rand.max()
assert loss_spread.max() < 0.2 * loss_rand.max()
# rotated triangles: a loss well outside the sampling error
for x in (1, 2, 3):
    assert loss_rand[at(x)] > 5 * err_rand[at(x)]
assert loss_opp[at(2)] > 4 * err_opp[at(2)]
# pair estimate at low coverage; many-body terms and sampling noise remain
estimate = c_random * x_grid**2 * np.exp(-x_grid)
ratio_low = loss_rand[at(0.5)] / estimate[at(0.5)]
assert 0.6 < ratio_low < 1.8, ratio_low

# --- worked example: lengths in um, times in s ---
N_ex, v_ex = 0.01, 0.020
target = 0.95
x_avrami = -np.log(1 - target)
bare = np.exp(-x_grid) + loss_rand
assert np.all(np.diff(bare) < 0)
x_real = np.interp(1 - target, bare[::-1], x_grid[::-1])
time_scale = 1 / (v_ex * np.sqrt(TRIANGLE * N_ex))
t_avrami, t_real = time_scale * np.sqrt([x_avrami, x_real])
delay = t_real - t_avrami
err_bare = np.interp(x_real, x_grid, err_rand)
err_delay = t_real * err_bare / (2 * x_real * (1 - target))
bare_at_avrami = 1 - target + np.interp(x_avrami, x_grid, loss_rand)
assert delay > 3 * err_delay

# neglected effects, sized for the same numbers
window, speed_spread, diffusion = 20.0, 0.10, 0.200


def extended_window(t):
    mean_square = (t**3 - (t - window) ** 3) / (3 * window)
    return TRIANGLE * N_ex * v_ex**2 * mean_square


t_window = brentq(lambda t: extended_window(t) - x_avrami, window, 5 * t_avrami)
shift_window = t_window - t_avrami
shift_speed = t_avrami * (1 / np.sqrt(1 + speed_spread**2) - 1)
time_diffusion = diffusion / v_ex
gap_scale = 1 / (N_ex * 6 * ROOT3 * v_ex * t_avrami)

print(f"Free triangles, x = {x_test}: sampled coverage {free_mc:.4f}")
print(f"Free triangles, x = {x_test}: Avrami coverage {free_law:.4f}")
for degrees, measured, formula in pair_rows:
    print(f"Pair loss F({degrees} deg): growth {measured:.3f}, formula {formula:.3f}")
print(f"Mean F over random orientations: {mean_F:.5f}")
print(f"Coefficient of x^2, random orientations: {c_random:.5f}")
print(f"Coefficient of x^2, two opposite orientations: {c_opposite:.5f}")
print(f"Simulated domains per run (mean): {MEAN_NUCLEI}; random runs: 24")
print("Coverage loss in percentage points (with one standard error):")
for x in (0.5, 1, 2, 3, 4):
    k = at(x)
    print(f" x={x}: Avrami coverage {100 * (1 - np.exp(-x)):.2f} %")
    print(f"   random {100 * loss_rand[k]:.3f} +- {100 * err_rand[k]:.3f}"
          f", pair estimate {100 * estimate[k]:.3f}")
    print(f"   opposite {100 * loss_opp[k]:.3f} +- {100 * err_opp[k]:.3f}"
          f", parallel {100 * loss_par[k]:.3f}")
print(f"Largest parallel loss, simultaneous: {100 * loss_par.max():.3f} points")
print(f"Largest parallel loss, spread births: {100 * loss_spread.max():.3f} points")
print(f"Largest random loss: {100 * loss_rand.max():.3f} points"
      f" at x = {x_grid[np.argmax(loss_rand)]:.2f}")
print(f"Example nucleus density: {N_ex} per um^2 = {N_ex * 1e8:.1e} per cm^2")
print(f"Example edge speed: {1000 * v_ex:.0f} nm/s")
print(f"Extended coverage for 95 %: Avrami {x_avrami:.3f}, random {x_real:.3f}")
print(f"Free inradius at Avrami 95 % time: {v_ex * t_avrami:.2f} um")
print(f"Time to 95 %: Avrami {t_avrami:.1f} s, random {t_real:.1f} s")
print(f"Blocking delay: {delay:.1f} +- {err_delay:.1f} s"
      f" ({100 * delay / t_avrami:.2f} %)")
print(f"Bare area at Avrami 95 % time: {100 * bare_at_avrami:.2f} %")
print(f"Neglected: {window:.0f} s nucleation window shifts by {shift_window:+.1f} s")
print(f"Neglected: {100 * speed_spread:.0f} % speed spread shifts by"
      f" {shift_speed:+.1f} s (extended area only)")
print(f"Neglected: time to cross {1000 * diffusion:.0f} nm diffusion length:"
      f" {time_diffusion:.1f} s")
print(f"Bare area per edge length at Avrami 95 % time: {gap_scale:.2f} um")
print("PASS")
```

Running it gives:

```
Free triangles, x = 1.5: sampled coverage 0.7792
Free triangles, x = 1.5: Avrami coverage 0.7769
Pair loss F(0 deg): growth 0.998, formula 1.000
Pair loss F(30 deg): growth 0.567, formula 0.588
Pair loss F(60 deg): growth 0.011, formula 0.000
Mean F over random orientations: 0.54778
Coefficient of x^2, random orientations: 0.01014
Coefficient of x^2, two opposite orientations: 0.00926
Simulated domains per run (mean): 40; random runs: 24
Coverage loss in percentage points (with one standard error):
 x=0.5: Avrami coverage 39.35 %
   random 0.158 +- 0.026, pair estimate 0.154
   opposite 0.163 +- 0.038, parallel 0.000
 x=1: Avrami coverage 63.21 %
   random 0.369 +- 0.045, pair estimate 0.373
   opposite 0.374 +- 0.091, parallel 0.001
 x=2: Avrami coverage 86.47 %
   random 0.540 +- 0.075, pair estimate 0.549
   opposite 0.479 +- 0.103, parallel 0.001
 x=3: Avrami coverage 95.02 %
   random 0.441 +- 0.080, pair estimate 0.455
   opposite 0.365 +- 0.091, parallel 0.002
 x=4: Avrami coverage 98.17 %
   random 0.280 +- 0.072, pair estimate 0.297
   opposite 0.213 +- 0.084, parallel 0.000
Largest parallel loss, simultaneous: 0.003 points
Largest parallel loss, spread births: 0.019 points
Largest random loss: 0.541 points at x = 2.15
Example nucleus density: 0.01 per um^2 = 1.0e+06 per cm^2
Example edge speed: 20 nm/s
Extended coverage for 95 %: Avrami 2.996, random 3.086
Free inradius at Avrami 95 % time: 7.59 um
Time to 95 %: Avrami 379.6 s, random 385.3 s
Blocking delay: 5.7 +- 1.0 s (1.49 %)
Bare area at Avrami 95 % time: 5.44 %
Neglected: 20 s nucleation window shifts by +10.0 s
Neglected: 10 % speed spread shifts by -1.9 s (extended area only)
Neglected: time to cross 200 nm diffusion length: 10.0 s
Bare area per edge length at Avrami 95 % time: 1.27 um
PASS
```
